\section*{The Adler function in QED and the pair-creation ratio R(s), part 1}

(Sections cited here and not found follow in the second part.)

A perturbative calculation of vacuum polarization is done most easily at spacelike momentum transfer, where the loop integrals are real and smooth, while the rate of pair creation belongs to timelike momentum, where they have thresholds and imaginary parts. Anyone who holds one of these and needs the other has two decisions to make. The first is whether the integral over the pair-creation ratio $R(s)$ can be used as it stands, or needs a renormalization constant fed in from outside, and how large the error is if the integral is stopped at a finite energy. The second is whether a series in the running coupling computed for spacelike $Q^2$ may be copied to $R$ at $s=Q^2$ with the same coefficients. Both are settled by the Adler function. Its dispersion integral needs no constant and, when cut at an $s=S$ above which $R\approx1$, loses the known amount $Q^2/(S+Q^2)$. Far above the pair threshold, where mass terms are negligible, its series may be copied through second order in the coupling but not beyond, where terms proportional to $\pi^2$ appear whose size has to be compared with the accuracy wanted.

We use Hartree atomic units, $\hbar=m=e=1$ with $4\pi\epsilon_0=1$, so that the speed of light is $c=1/\alpha$ and the electron rest energy is $M=mc^2=c^2$ in hartree ($E_h$). Every four-momentum is multiplied by $c$ and so measured as an energy. With metric $(+,-,-,-)$, $q^2=s>0$ is the squared centre-of-mass energy of a timelike photon, and $q^2=-Q^2<0$ describes a spacelike one whose wave number is $k=Q/c$ in inverse bohr. With momenta measured this way the Feynman rules have their usual form, with mass $M$ and a vertex $-ig\gamma^\mu$ where $g^2=4\pi\alpha$. The theory contains electrons and photons only; muon and hadron loops are left out by definition of the model.

Let $i\Pi^{\mu\nu}(q)=i(q^2g^{\mu\nu}-q^\mu q^\nu)\Pi_b(q^2)$ be the sum of all one-photon-irreducible insertions in the photon line, computed with the bare coupling $\alpha_0$ and a regulator. Between conserved currents only the $g^{\mu\nu}$ part matters. Each insertion multiplies the propagator $-ig_{\mu\nu}/q^2$ by $(iq^2\Pi_b)(-i/q^2)=\Pi_b$, the geometric series sums to $1/(1-\Pi_b)$, and the strength of photon exchange is the effective coupling $\alpha_{\rm eff}(q^2)=\alpha_0/[1-\Pi_b(q^2)]$. The measured $\alpha$ is its value at $q^2=0$. Taking reciprocals and subtracting the value at zero,
\begin{equation}
\frac{1}{\alpha_{\rm eff}(q^2)}=\frac1\alpha-\frac{\Pi_b(q^2)-\Pi_b(0)}{\alpha_0}\equiv\frac1\alpha-\frac{P(q^2)}{3\pi}\equiv\frac{1-\Pi(q^2)}{\alpha},
\qquad P=\frac{3\pi}{\alpha}\,\Pi .
\label{eq:aeff}
\end{equation}
This defines the renormalized polarization $\Pi$, with $\Pi(0)=0$, and a rescaled function $P$ whose normalization makes the later formulas free of prefactors. The Adler function is
\begin{equation}
D(Q^2)=Q^2\frac{dP(-Q^2)}{dQ^2}=\frac{dP}{dL}=-3\pi\frac{d}{dL}\frac{1}{\alpha_{\rm eff}},\qquad L=\ln Q^2 .
\label{eq:Ddef}
\end{equation}
$D$ is the derivative of $P$ with respect to the logarithm of $Q^2$, not the derivative of the logarithm of the polarization. The derivative of $\ln\Pi$ would be $D/P$, which still contains the arbitrary constant in $P$ and has none of the properties found below. The last form in \eqref{eq:Ddef} shows that $D$ cannot depend on how the theory is renormalized: $\alpha_{\rm eff}$ is the strength of the full photon exchange, and a different renormalization point only moves a constant between $1/\alpha$ and $P/3\pi$ in \eqref{eq:aeff}. One must divide $\Pi$ by the coupling of the same renormalization, as \eqref{eq:aeff} does; dividing a polarization subtracted at one point by the coupling belonging to another multiplies $D$ by the ratio of the two couplings, $1+O(\alpha)$, and so spoils the invariance already at relative order $\alpha$.

The one-loop function supplies both the normalization and a case where every claim can be checked in closed form. The closed fermion loop gives a factor $-1$, the two vertices $(-ig)^2$ and the two propagators $i^2$, with product $-g^2$, so in $d$ dimensions
\begin{equation}
i\Pi^{\mu\nu}=-g^2\int\!\frac{d^dp}{(2\pi)^d}\,
\frac{\mathrm{Tr}\,[\gamma^\mu(\gamma\!\cdot\!p+M)\gamma^\nu(\gamma\!\cdot\!(p+q)+M)]}{(p^2-M^2)((p+q)^2-M^2)} .
\end{equation}
The traces of two and four gamma matrices give $4[p^\mu(p+q)^\nu+p^\nu(p+q)^\mu-g^{\mu\nu}(p\cdot(p+q)-M^2)]$. The identity $1/(AB)=\int_0^1dx\,[(1-x)A+xB]^{-2}$ combines the denominators into $(l^2-\Delta)^2$ with $l=p+xq$, $\Delta=M^2-yq^2$ and $y=x(1-x)$. Inserting $p=l-xq$ and $p+q=l+(1-x)q$, dropping terms odd in $l$ and replacing $l^\mu l^\nu$ by $g^{\mu\nu}l^2/d$, the bracket becomes
\begin{equation}
\Big(\frac2d-1\Big)l^2g^{\mu\nu}-2y\,q^\mu q^\nu+g^{\mu\nu}(M^2+yq^2).
\end{equation}
The rotation $l^0=il_E^0$ gives $d^dl=i\,d^dl_E$ and $l^2=-l_E^2$. Writing $A^{-2}=\int_0^\infty dt\,t\,e^{-tA}$ and using the Gaussian integral $\int d^dl_E\,(2\pi)^{-d}e^{-tl_E^2}=(4\pi t)^{-d/2}$, together with minus its $t$ derivative, $(d/2t)(4\pi t)^{-d/2}$, for the integrand with $l_E^2$, one finds
\begin{align}
\int\!\frac{d^dl}{(2\pi)^d}\frac{1}{(l^2-\Delta)^2}&=i\,\frac{\Gamma(2-d/2)}{(4\pi)^{d/2}}\Delta^{d/2-2}\equiv iJ,\\
\int\!\frac{d^dl}{(2\pi)^d}\frac{l^2}{(l^2-\Delta)^2}&=-i\,\frac d2\,\frac{\Gamma(1-d/2)}{(4\pi)^{d/2}}\Delta^{d/2-1}.
\end{align}
Since $(2/d-1)(d/2)\Gamma(1-d/2)=(1-d/2)\Gamma(1-d/2)=\Gamma(2-d/2)$, the $l^2$ term contributes $-iJ\Delta\,g^{\mu\nu}$. Adding the rest, $-\Delta+M^2+yq^2=2yq^2$, the bracket integrates to $iJ\,2y\,(q^2g^{\mu\nu}-q^\mu q^\nu)$, which has the transverse form assumed above, and $\Pi_b=-8g^2\int_0^1dx\,yJ$. For $d=4-\epsilon$, $J=(16\pi^2)^{-1}[2/\epsilon+{\rm const}-\ln\Delta]$, and $8g^2/16\pi^2=2\alpha/\pi$. The pole and the constant do not depend on $q^2$ and cancel in the difference of \eqref{eq:aeff}:
\begin{equation}
P(q^2)=6\int_0^1dx\;y\,\ln\Big(1-\frac{y\,q^2}{M^2}\Big)=6\int_0^1dx\;y\,\ln\Big(1+\frac yu\Big),\qquad u=\frac{M^2}{Q^2}.
\label{eq:Pfeyn}
\end{equation}
$P$ is positive for spacelike $q$, so the effective charge grows as the probe penetrates the screening cloud.

Set $x=(1+\xi)/2$, so that $y=(1-\xi^2)/4$ and $dx=d\xi/2$, and let $v=\sqrt{1+4u}$, so that $y+u=(v^2-\xi^2)/4$ and $u=(v^2-1)/4$. The integrand is even in $\xi$, and
\begin{equation}
P=\frac32\int_0^1d\xi\,(1-\xi^2)\ln\frac{v^2-\xi^2}{v^2-1}
=\int_0^1d\xi\,\frac{\xi^2(3-\xi^2)}{v^2-\xi^2}.
\label{eq:Pxi}
\end{equation}
The second form follows by parts with the primitive $\xi-\xi^3/3$; the boundary term vanishes at $\xi=0$ through the primitive and at $\xi=1$ through the logarithm. Polynomial division gives the integrand as $-3+\xi^2+v^2+v^2(3-v^2)/(v^2-\xi^2)$, and partial fractions give $\int_0^1d\xi/(v^2-\xi^2)=\ell/2v$ with $\ell=\ln[(v+1)/(v-1)]$. With $v^2=1+4u$ and $(3-v^2)/2=1-2u$,
\begin{equation}
P=-\frac53+4u+(1-2u)\,v\,\ell .
\label{eq:Pclosed}
\end{equation}
For $D$, differentiate \eqref{eq:Pfeyn} with $du/dL=-u$, which turns the logarithm into $y/(y+u)$. Then $y^2/(y+u)=y-u+u^2/(y+u)$, $\int_0^1y\,dx=1/6$ and $\int_0^1dx/(y+u)=4\int_0^1d\xi/(v^2-\xi^2)=2\ell/v$, so
\begin{equation}
D=6\int_0^1dx\,\frac{y^2}{y+u}=1-6u+12u^2\,\frac{\ell}{v}.
\label{eq:Dclosed}
\end{equation}
At small $Q$, where $u\gg y$, the integral form gives $D\to(6/u)\int y^2dx=1/(5u)=Q^2/5M^2$, because $\int_0^1x^2(1-x)^2dx=1/30$. At large $Q$, $v-1=2u-2u^2+\dots$ and $v+1=2+2u+\dots$ give $\ell=\ln(1/u)+O(u)$, so that
\begin{equation}
P\to\ln\frac1u-\frac53,\qquad D=1-6u+12u^2\ln\frac1u+O(u^3\ln u).
\label{eq:large}
\end{equation}
$P$ keeps growing and remembers the mass through $\ln(Q^2/M^2)$, because it was normalized at $q^2=0$. $D$ tends to $1$ and forgets the mass.

On the timelike side, just above the real axis, the argument of the logarithm in \eqref{eq:Pfeyn} is $1-ys/M^2-i0$. It is negative where $y>M^2/s$, which means $|\xi|<\eta$ with $\eta=\sqrt{1-4M^2/s}$, and there the logarithm has imaginary part $-\pi$. We define $R$ in general by
\begin{equation}
\mathrm{Im}\,P(s+i0)=-\pi R(s),
\label{eq:Rdef}
\end{equation}
and at one loop, with the measure of \eqref{eq:Pxi},
\begin{equation}
R(s)=\frac32\int_0^\eta d\xi\,(1-\xi^2)=\frac{\eta(3-\eta^2)}{2}=\sqrt{1-\frac{4M^2}{s}}\Big(1+\frac{2M^2}{s}\Big),\qquad s>4M^2 .
\label{eq:R1}
\end{equation}
This is the rate for a virtual photon to create a pair, divided by the rate for massless particles. The spin sum of the current contracted with itself is $-\mathrm{Tr}[(\gamma\!\cdot\!p_1+M)\gamma^\mu(\gamma\!\cdot\!p_2-M)\gamma_\mu]$. Using $\gamma^\mu\gamma^\nu\gamma_\mu=-2\gamma^\nu$ and $\gamma^\mu\gamma_\mu=4$, it equals $8p_1\!\cdot\!p_2+16M^2=4s(1+2M^2/s)$, since $2p_1\!\cdot\!p_2=s-2M^2$. Two-body phase space is proportional to $|\mathbf p|/\sqrt s$ and hence to $\eta$, the speed of either particle in units of $c$, and the ratio to the massless values $4s$ and $1$ is \eqref{eq:R1}. By \eqref{eq:aeff}, $\mathrm{Im}(1/\alpha_{\rm eff})=R/3$, so the absorptive part of the full exchange is $-\mathrm{Im}\,\alpha_{\rm eff}=|\alpha_{\rm eff}|^2R/3$. An annihilation cross section through the dressed photon therefore measures $|\alpha_{\rm eff}|^2R$, and dividing it by a point cross section built with $\alpha^2$ leaves a factor $|\alpha_{\rm eff}/\alpha|^2$ that does not belong to the $R$ of \eqref{eq:Rdef}.

The general argument rests on three assumptions about $P(z)$ with $z=q^2$, all visible in \eqref{eq:Pfeyn} and valid order by order in perturbation theory. $P$ is analytic except on the positive real axis; it is real on the negative axis, so that $P(z^*)=P(z)^*$; and $|P(z)|/|z|\to0$ uniformly in direction as $|z|\to\infty$, since at any fixed order it grows as a power of a logarithm. Beyond one loop $R$ includes more than the two-body cut: once Coulomb exchange is summed to all orders, triplet positronium states appear as very narrow peaks just under $4M^2$, and a three-photon cut of order $\alpha^3$ in $P$ starts at $s=0$, where it vanishes as $(s/M^2)^4$ because the four-photon amplitude at low energy carries $1/M^4$. The integrals below run over all $s>0$ and include these pieces. At fixed order they need some care at threshold: Coulomb exchange gives terms in $R$ proportional to $\eta(\alpha/\eta)^n$, and since $ds\propto\eta\,d\eta$ there, the term with $n=4$ is not integrable. The term with $n=3$ is absent from $R$ above threshold, but in its place $P$ has a pole at $s=4M^2$, which $R$ must include as a delta function. From $n=4$ on, the Coulomb terms must be summed before the integrals over $R$ are taken.

Apply Cauchy's theorem at $z_0=-Q^2$ to a contour that runs counterclockwise round the circle $z=Se^{i\theta}$ from $\theta=0^+$ to $2\pi^-$, returns along the lower lip of the cut to its beginning, and goes out again along the upper lip. The lips give $(2\pi i)^{-1}\int^Sds\,[P(s+i0)-P(s-i0)]/(s-z_0)$, and the bracket is $2i\,\mathrm{Im}P(s+i0)=-2\pi iR$. On the circle $dz=iz\,d\theta$. Hence, exactly for any $S>Q^2$,
\begin{equation}
P(-Q^2)=-\int_0^Sds\,\frac{R(s)}{s+Q^2}+\frac1{2\pi}\int_0^{2\pi}d\theta\,\frac{z\,P(z)}{z+Q^2}.
\label{eq:cauchy}
\end{equation}
Neither term has a limit as $S\to\infty$. At one loop $R\to1$, and the first falls as $-\ln S$. On the circle $P\approx\ln(-z/M^2)-5/3$ with $-z=Se^{i(\theta-\pi)}$; the phase averages to zero and the arc term rises as $+\ln S$. An unsubtracted relation, which would drop the arc, is false for $P$. This logarithm is the same ultraviolet divergence that appeared as $2/\epsilon$ in the loop. The usual cure is to write \eqref{eq:cauchy} also at $Q^2=0$ and subtract. The arc integrands then differ by $P\,[z/(z+Q^2)-1]=-Q^2P/(z+Q^2)$, which vanishes at large $S$ by the growth assumption, and $1/s-1/(s+Q^2)=Q^2/[s(s+Q^2)]$ gives
\begin{equation}
P(-Q^2)=P(0)+Q^2\int_0^\infty ds\,\frac{R(s)}{s\,(s+Q^2)} .
\label{eq:sub}
\end{equation}
The constant $P(0)$ is not determined by $R$. Setting it to zero is the statement that the charge at zero momentum is the measured one, an input from outside. At one loop \eqref{eq:sub} is nothing but \eqref{eq:Pxi} in another variable: with $s=4M^2/(1-\xi^2)$ one has $ds/s=2\xi\,d\xi/(1-\xi^2)$, $R=\xi(3-\xi^2)/2$ and $v^2-\xi^2=4M^2(1/s+1/Q^2)=(1-\xi^2)(s+Q^2)/Q^2$, and the two integrands coincide.

Now apply $Q^2\,d/dQ^2$ to the exact relation \eqref{eq:cauchy}, before any subtraction is made:
\begin{equation}
D(Q^2)=Q^2\int_0^Sds\,\frac{R(s)}{(s+Q^2)^2}-\frac{Q^2}{2\pi}\int_0^{2\pi}d\theta\,\frac{z\,P(z)}{(z+Q^2)^2}.
\label{eq:cauchyD}
\end{equation}
The arc term is bounded by $Q^2S\max|P|/(S-Q^2)^2$, which goes to zero because $\max|P|/S$ does. A constant added to $P$ does not change it at any $S$: the arc integral of a constant is $(2\pi i)^{-1}\oint dz/(z+Q^2)^2$, a double pole with zero residue. Therefore
\begin{equation}
D(Q^2)=Q^2\int_0^\infty ds\,\frac{R(s)}{(s+Q^2)^2},
\label{eq:A}
\end{equation}
with no constant and no reference to a renormalization point. This is the sense in which the Adler function needs no subtraction. The property $D(0)=0$ comes out unaided, with slope $D\to Q^2\int ds\,R/s^2$, and $P$ is recovered from $D$ as $P(-Q^2)=P(0)+\int_0^{Q^2}D\,dQ'^2/Q'^2$, where the subtraction constant returns as a constant of integration. The error of stopping at $s=S$ in a region where $R\approx1$ is $Q^2\int_S^\infty ds/(s+Q^2)^2=Q^2/(S+Q^2)$. This is an absolute error; relative to $D$ it is the same number only when $D\approx1$, and at small $Q$, where $D\approx Q^2/5M^2$, it is about $5M^2/S$. The result fails when the growth assumption fails. A correlator whose spectral function rises like $s$, as for a scalar current with $P\sim q^2\ln(-q^2)$, has an ambiguity linear in $q^2$, and at least two derivatives with respect to $Q^2$ are needed to remove the subtractions.

The substitution $s=Q^2e^\tau$ shows what \eqref{eq:A} does:
\begin{equation}
D(Q^2)=\int_{-\infty}^\infty d\tau\,K(\tau)\,R(Q^2e^\tau),\qquad K(\tau)=\frac{e^\tau}{(1+e^\tau)^2}=\frac1{4\cosh^2(\tau/2)} .
\label{eq:kernel}
\end{equation}
$K$ is even and positive, and it has unit area because its primitive $-1/(1+e^\tau)$ rises from $-1$ to $0$. So $D(Q^2)$ is an average of $R$ over $\ln s$, centred on $s=Q^2$. A constant $R$ gives $D=R$, a term linear in $\ln s$ is also reproduced because $K$ is even, and the first difference between the two functions comes from the curvature of $R$ in $\ln s$.

The inverse relation comes from integrating $D$ between the lips of the cut. Regard $P$ as a function of complex $Q^2=-q^2$, cut along the negative axis, and let $D=Q^2dP/dQ^2$ be continued with it. On the circle $Q^2=se^{i\varphi}$, $-\pi<\varphi<\pi$, which does not cross the cut, $dQ^2/Q^2=i\,d\varphi$ and $dP/d\varphi=iD$. The end $\varphi=-\pi$ is $Q^2=-s-i0$, that is $q^2=s+i0$, and the end $\varphi=+\pi$ is $q^2=s-i0$. Thus $i\int D\,d\varphi=P(s-i0)-P(s+i0)=2\pi iR(s)$, or
\begin{equation}
R(s)=\frac1{2\pi}\int_{-\pi}^{\pi}d\varphi\;D(se^{i\varphi}) .
\label{eq:B}
\end{equation}
This is exact wherever $R$ is an ordinary function, for any mass, and it gives zero for the one-loop function when $s<4M^2$, because $D$ is then analytic inside the circle and its mean equals $D(0)=0$. $R$ is the mean of $D$ over the whole circle and is not the value of $D$ on the timelike axis. That value has, from \eqref{eq:Rdef}, the imaginary part $-\pi s\,dR/ds$ at $q^2=s+i0$, and a real part that differs from $R$.

Write $D$ as a function of $L$. On the circle $L=\ln s+i\varphi$. If the Taylor series of $D$ about $L=\ln s$ converges out to a distance $\pi$, it may be averaged term by term. Odd powers of $\varphi$ average to zero, and $(2\pi)^{-1}\int_{-\pi}^{\pi}(i\varphi)^{2n}d\varphi=(-1)^n\pi^{2n}/(2n+1)$, which with the $1/(2n)!$ of the Taylor series gives
\begin{equation}
R(s)=\Big[D-\frac{\pi^2}{6}D''+\frac{\pi^4}{120}D''''-\dots\Big]_{Q^2=s}=\frac{\sin(\pi\partial_L)}{\pi\partial_L}\,D\,\Big|_{Q^2=s},
\label{eq:op}
\end{equation}
where a prime is $d/dL$. For a pure power $D=(Q^2)^z=e^{zL}$ the average of $e^{iz\varphi}$ is $\sin\pi z/\pi z$ directly. The same factor arises from \eqref{eq:A}: for $R=s^z$, the substitution $s=Q^2x$ leaves
\begin{equation}
\int_0^\infty dx\,\frac{x^z}{(1+x)^2}=\frac{\Gamma(1+z)\Gamma(1-z)}{\Gamma(2)}=z\,\Gamma(z)\Gamma(1-z)=\frac{\pi z}{\sin\pi z},\qquad|\mathrm{Re}\,z|<1,
\label{eq:mellin}
\end{equation}
by the Euler beta integral and the reflection formula; the two directions are reciprocal, as they must be. With $w=\pi z$, the reciprocal of $1-(w^2/6-w^4/120)$ is $1+w^2/6-w^4/120+w^4/36+\dots=1+w^2/6+7w^4/360+\dots$. The left side of \eqref{eq:mellin} is $\int K\,e^{z\tau}d\tau=1+z^2\langle\tau^2\rangle/2+z^4\langle\tau^4\rangle/24+\dots$, so $\langle\tau^2\rangle=\pi^2/3=3.289868$ and $\langle\tau^4\rangle=7\pi^4/15=45.457576$, and for an $R$ that varies slowly in $\ln s$
\begin{equation}
D=R+\frac{\pi^2}{6}R''+\frac{7\pi^4}{360}R''''+\dots .
\label{eq:opinv}
\end{equation}
The coefficient $\pi^2/6$ is half the variance $\pi^2/3$ of the smearing kernel in \eqref{eq:kernel}, or equally half the mean square phase $\pi^2/3$ on the circle in \eqref{eq:B}. Taking instead the real part of $D$ at $L=\ln s\pm i\pi$ would give $\cos(\pi\partial_L)D=D-(\pi^2/2)D''+\dots$, a $\pi^2$ term three times too large.

The mass terms of \eqref{eq:large} test \eqref{eq:B} with signs and factors. The term $-6M^2/Q^2$ becomes $-6(M^2/s)e^{-i\varphi}$, whose mean is zero. The term $12u^2\ln(1/u)$ becomes $12(M^2/s)^2e^{-2i\varphi}[\ln(s/M^2)+i\varphi]$; the first piece averages to zero, and the mean of $i\varphi e^{-2i\varphi}$ is the mean of $\varphi\sin2\varphi$, which by parts is $(2\pi)^{-1}[-\tfrac12\varphi\cos2\varphi]_{-\pi}^{\pi}=-\tfrac12$. The prediction is $R=1-6M^4/s^2+\dots$. Expanding \eqref{eq:R1} with $\rho=M^2/s$, $(1-2\rho-2\rho^2)(1+2\rho)=1-6\rho^2+O(\rho^3)$, in agreement. The reverse series \eqref{eq:opinv} cannot produce the term $-6u$ from the behaviour of $R$ near $s=Q^2$, because powers with $z\le-1$ lie outside the range of \eqref{eq:mellin}. That term comes from the threshold region: for large $Q$, $D-1\approx Q^{-2}\int_0^\infty(R-1)\,ds$, so the integral equals $-6M^2$. A pure power in $D$ such as $-6u$ is a global property of $R$, the coefficient of $u^2\ln(1/u)$ is fixed by the tail $-6\rho^2$ of $R$, and the $\pi^2$ terms are local.

The Adler function $D$ follows from $R$ through a dispersion integral that needs no subtraction constant, and $R$ is in turn the mean of $D$ over a circle in complex $Q^2$. It remains to find how this average changes the coefficients of a series in the running coupling when it is carried from $D$ to $R$, and to compare the resulting $\pi^2$ terms with the mass corrections in numbers.
